# Internal oxidation depth: the square-root law and its conditions

## Definitions and conventions

A dilute alloy A–B fills the half-space \(x>0\). Oxygen enters at \(x=0\), dissolves in the metal and diffuses inward. The solute B forms a much more stable oxide than A does, so it precipitates inside the metal as particles of \(\mathrm{BO}_\nu\). The number \(\nu\) counts oxygen atoms per B atom; for \(\mathrm{B_2O_3}\), \(\nu=3/2\).

All amounts are given as atoms per metal atom. The program calls them mole fractions, which are nearly the same in a dilute alloy. The symbols are:

- \(N_O\) is free dissolved oxygen, with the surface value \(N_O^s\).
- \(N_B\) is free solute, with the initial value \(N_B^0\).
- \(f\) is solute bound in precipitates.

With a constant molar volume, concentrations are proportional to these fractions, and the molar volume cancels from every balance below. The diffusivities are \(D_O\) and \(D_B\), and \(\xi(t)\) is the depth of the oxidized zone, with \(\xi(0)=0\). Two dimensionless numbers control the problem:

\[
\varphi=\frac{D_O}{D_B},\qquad r=\frac{N_O^s}{\nu N_B^0}.
\]

The product \(N_O^sD_O\) is the surface oxygen permeability.

The model assumes the following:

- The diffusivities and \(N_O^s\) are constant, and no external scale moves the surface.
- The oxide forms at once, does not move and does not redissolve.
- The precipitates do not hinder diffusion, and there are no fast paths such as grain boundaries.

## The result

\[
\boxed{\;\xi^2=\frac{2N_O^sD_O}{\nu N_B^0}\,t\qquad\text{for}\qquad \frac1\varphi\ll r\ll1\;}
\tag{1}
\]

The right-hand inequality says that the surface holds much less dissolved oxygen than the solute can bind. The left-hand one, multiplied out, reads

\[
N_O^sD_O\gg\nu N_B^0D_B .
\]

Together they imply \(D_O\gg D_B\), but the converse is false. Fast oxygen alone does not justify (1), because a fast diffuser present in a tiny amount may still carry little oxygen. In that case solute has time to travel to the front, and the amount consumed per unit depth exceeds \(N_B^0\).

## Conservation and the front

Let \(R\) be the local rate at which B atoms are bound, per metal atom. Each one takes up \(\nu\) oxygen atoms, so

\[
\frac{\partial N_O}{\partial t}=D_O\frac{\partial^2N_O}{\partial x^2}-\nu R,\qquad
\frac{\partial N_B}{\partial t}=D_B\frac{\partial^2N_B}{\partial x^2}-R .
\]

Subtracting \(\nu\) times the second equation from the first removes the unknown rate. With \(s=N_O-\nu N_B\),

\[
\frac{\partial s}{\partial t}=\frac{\partial^2}{\partial x^2}\left(D_ON_O-\nu D_BN_B\right).
\tag{2}
\]

For a fast reaction and a very stable oxide, free oxygen and free solute cannot coexist in appreciable amounts. The model neglects the traces that remain in equilibrium with the oxide, so they must be small compared with \(N_O^s\) and \(N_B^0\). Where \(s>0\), there is oxygen and \(N_O=s\); where \(s<0\), there is solute and \(\nu N_B=-s\). The front \(\xi\) is the point where \(s\) changes sign, and both free species vanish there.

In a time \(dt\) the front advances by \(d\xi\) and leaves bound solute \(f\,d\xi\) behind. This solute arrives from the right. Its flux towards the front is \(+D_B\,\partial N_B/\partial x\), since \(N_B\) rises with \(x\). The oxygen arrives from the left with flux \(-D_O\,\partial N_O/\partial x\), which is positive since \(N_O\) falls with \(x\). Hence

\[
f\frac{d\xi}{dt}=D_B\left.\frac{\partial N_B}{\partial x}\right|_{\xi^+},
\qquad
\nu f\frac{d\xi}{dt}=-D_O\left.\frac{\partial N_O}{\partial x}\right|_{\xi^-}.
\tag{3}
\]

## The short derivation

Suppose that the zone holds little dissolved oxygen compared with bound oxygen. Nearly all oxygen entering at the surface then reaches the front, the flux is almost uniform, and the profile is almost a straight line from \(N_O^s\) to zero. Its slope is \(-N_O^s/\xi\), and the second balance in (3) becomes

\[
\nu f\frac{d\xi}{dt}=\frac{D_ON_O^s}{\xi}.
\]

Multiply by \(\xi\) and use \(\xi\,d\xi/dt=\tfrac12\,d(\xi^2)/dt\). If \(f\) does not depend on depth, integration from \(\xi(0)=0\) gives

\[
\xi^2=\frac{2N_O^sD_O}{\nu f}\,t .
\tag{4}
\]

The square root arises because the oxygen must cross a path that lengthens as the zone grows. The solute in the denominator is the amount actually consumed, \(f\). Equation (1) follows if \(f\simeq N_B^0\). Three things remain: that \(f\) is independent of depth, its value, and the error of the straight-line profile.

## The full solution of the model

On each side of the front the free species obeys an ordinary diffusion equation with diffusivity \(D\). Try \(N=F(\eta)\) with \(\eta=x/(2\sqrt{Dt})\). Then

\[
\frac{\partial N}{\partial t}=-\frac{\eta}{2t}F',\qquad
D\frac{\partial^2N}{\partial x^2}=\frac{1}{4t}F'' .
\]

Equating the two gives \(F''+2\eta F'=0\), so \(F'\propto e^{-\eta^2}\), and \(F\) is a constant plus a multiple of \(\operatorname{erf}\eta\), or equally of \(\operatorname{erfc}\eta=1-\operatorname{erf}\eta\). The free species must vanish at \(x=\xi\) at all times, so \(\eta\) must be constant there. Therefore

\[
\xi=2\gamma\sqrt{D_Ot}=2u\sqrt{D_Bt},\qquad u=\gamma\sqrt\varphi .
\tag{5}
\]

The conditions \(N_O=N_O^s\) at the surface, \(N_B\to N_B^0\) far inside, and zero at the front fix the profiles:

\[
N_O=N_O^s\left[1-\frac{\operatorname{erf}\!\big(x/2\sqrt{D_Ot}\big)}{\operatorname{erf}\gamma}\right]\quad(x<\xi),
\]

\[
N_B=N_B^0\left[1-\frac{\operatorname{erfc}\!\big(x/2\sqrt{D_Bt}\big)}{\operatorname{erfc}u}\right]\quad(x>\xi).
\]

**Solute balance.** Since \(d(\operatorname{erfc}\eta)/d\eta=-(2/\sqrt\pi)e^{-\eta^2}\) and \(\partial\eta/\partial x=1/(2\sqrt{D_Bt})\),

\[
\left.\frac{\partial N_B}{\partial x}\right|_{\xi^+}=\frac{N_B^0e^{-u^2}}{\sqrt{\pi D_Bt}\,\operatorname{erfc}u},
\qquad \frac{d\xi}{dt}=u\sqrt{\frac{D_B}{t}} .
\]

Inserted in the first balance of (3), the factors \(\sqrt{D_B/t}\) cancel:

\[
\alpha\equiv\frac{f}{N_B^0}=\frac{1}{\sqrt\pi\,u\,e^{u^2}\operatorname{erfc}u}.
\tag{6}
\]

No time or depth remains, so the precipitate fraction is uniform through the zone, as (4) required.

**Oxygen balance.** In the same way the oxygen gradient at the front is \(-N_O^se^{-\gamma^2}/(\sqrt{\pi D_Ot}\,\operatorname{erf}\gamma)\), and \(d\xi/dt=\gamma\sqrt{D_O/t}\). The second balance in (3) gives

\[
\frac{N_O^s}{\nu f}=G(\gamma),\qquad G(\gamma)=\sqrt\pi\,\gamma\,e^{\gamma^2}\operatorname{erf}\gamma .
\]

With \(f=\alpha N_B^0\) this becomes one equation for \(\gamma\):

\[
r=\alpha(\gamma\sqrt\varphi)\,G(\gamma).
\tag{7}
\]

It has one root. To see this, write the right side as \((G/\gamma^2)(\gamma^2\alpha)\). Substituting \(y=\gamma z\) in the integral for \(\operatorname{erf}\gamma\),

\[
\frac{G}{\gamma^2}=2\int_0^1e^{\gamma^2(1-z^2)}dz ,
\tag{8}
\]

which increases with \(\gamma\). The other factor is \(\gamma^2\alpha=u/(\varphi\sqrt\pi\,e^{u^2}\operatorname{erfc}u)\). Here \(e^{u^2}\operatorname{erfc}u=(2/\sqrt\pi)\int_0^\infty e^{-w^2-2uw}dw\) decreases with \(u\), so this factor increases too. The product rises from zero to infinity and meets each positive \(r\) once.

## An upper bound

The integrand in (8) exceeds 1 for \(z<1\), so \(G>2\gamma^2\). For the enrichment,

\[
\sqrt\pi\,u\,e^{u^2}\operatorname{erfc}u=2e^{u^2}\int_u^\infty u\,e^{-y^2}dy<2e^{u^2}\int_u^\infty y\,e^{-y^2}dy=1,
\]

so \(\alpha>1\). Equation (7) then gives \(r>2\gamma^2\), that is,

\[
\xi^2=4\gamma^2D_Ot<2rD_Ot=\frac{2N_O^sD_O}{\nu N_B^0}\,t .
\]

Within this model the simple law (1) is an upper bound on the depth for any \(r\) and \(\varphi\).

## How the simple law emerges, and its first errors

For small \(\gamma\), expand the exponential in (8) to first order. Since \(\int_0^1(1-z^2)dz=2/3\),

\[
G\simeq2\gamma^2\left(1+\tfrac23\gamma^2\right).
\]

For large \(u\), integrate by parts:

\[
\int_u^\infty e^{-y^2}dy=\frac{e^{-u^2}}{2u}-\int_u^\infty\frac{e^{-y^2}}{2y^2}dy\simeq\frac{e^{-u^2}}{2u}\left(1-\frac1{2u^2}\right),
\]

so that \(\alpha\simeq1+1/(2u^2)\). At leading order (7) is \(r=2\gamma^2\), which is the simple law. Inside the small corrections we may therefore put \(\gamma^2=r/2\) and \(u^2=\varphi r/2\):

\[
r\simeq2\gamma^2\left(1+\frac r3\right)\left(1+\frac1{\varphi r}\right).
\]

Solving for \(2\gamma^2/r\), which is the ratio of the true \(\xi^2\) to that of (1), gives to first order in both corrections

\[
\frac{\xi^2}{\xi^2_{\text{simple}}}\simeq1-\frac r3-\frac1{\varphi r}.
\tag{9}
\]

The term \(r/3\) comes from the curvature of the oxygen profile, which exists because some oxygen stays dissolved in the growing zone. The term \(1/(\varphi r)\) comes from solute that diffuses to the front and must also be oxidized. Each inequality in (1) makes one of these terms small.

The solute that diffuses back to the front leaves a depleted layer ahead of it. Set \(x=\xi+y\) and \(v=d\xi/dt=u\sqrt{D_B/t}\). Then

\[
\eta^2-u^2=\frac{uy}{\sqrt{D_Bt}}+\frac{y^2}{4D_Bt}=\frac{vy}{D_B}+\frac{y^2}{4D_Bt}.
\]

For \(y\) of order \(D_B/v=\sqrt{D_Bt}/u\), the last term is of order \(1/(4u^2)\) and can be dropped when \(u\gg1\). With \(\operatorname{erfc}\eta\simeq e^{-\eta^2}/(\sqrt\pi\,\eta)\) and \(\eta\simeq u\) in the denominator,

\[
N_B\simeq N_B^0\left[1-e^{-vy/D_B}\right].
\]

The layer has thickness \(D_B/v\). From (5), \(v\xi=2u^2D_B\), so this is a fraction \(1/(2u^2)\) of the depth. The same fraction appears as \(\alpha-1\), because the solute missing from the layer is the excess found in the zone.

## The opposite limit

Now let \(\varphi r\ll1\) while \(\varphi\gg1\). Oxygen is still the faster diffuser, but its permeability is the smaller of the two products. Assume \(u\ll1\), to be checked below. Then \(e^{u^2}\operatorname{erfc}u\simeq1\), \(\alpha\simeq1/(\sqrt\pi\,u)\) and \(G\simeq2\gamma^2\), so (7) becomes

\[
r\simeq\frac{2\gamma^2}{\sqrt\pi\,\gamma\sqrt\varphi}=\frac{2\gamma}{\sqrt{\pi\varphi}}
\quad\Rightarrow\quad\gamma\simeq\frac{\sqrt{\pi\varphi}}{2}\,r .
\]

This gives \(u\simeq\sqrt\pi\,\varphi r/2\ll1\), as assumed. With \(\xi=2\gamma\sqrt{D_Ot}\) and \(\sqrt{\varphi D_O}=D_O/\sqrt{D_B}\),

\[
\xi\simeq\frac{N_O^sD_O}{\nu N_B^0}\sqrt{\frac{\pi t}{D_B}} .
\tag{10}
\]

The depth still grows as \(\sqrt t\), but it is now proportional to the permeability instead of its square root, it varies as \(1/N_B^0\) instead of \(1/\sqrt{N_B^0}\), and it depends on \(D_B\). A measured square-root time dependence therefore does not establish (1); the dependence on surface oxygen and solute content tells the two limits apart.

In this limit \(f=N_B^0/(\sqrt\pi\,u)\) is many times \(N_B^0\). Unless \(N_B^0\) is very small, the precipitates may then crowd together, block oxygen and even join into a continuous layer. Where this happens, the assumption of unhindered diffusion fails, and (10) should be read as the limit of the model, not as a forecast for a heavily enriched alloy.

## Worked example

Take round model parameters: \(D_O=10^{-11}\) m²/s, \(D_B=10^{-16}\) m²/s, \(N_O^s=10^{-4}\), \(N_B^0=0.01\) and \(\nu=3/2\). Then

\[
r=\frac{10^{-4}}{1.5\times0.01}=6.67\times10^{-3},\qquad \varphi=10^5,\qquad \varphi r=667 .
\]

Both inequalities in (1) hold. The rate constant is

\[
\frac{\xi^2}{t}=2rD_O=2(6.67\times10^{-3})(10^{-11})=1.33\times10^{-13}\ \text{m}^2/\text{s}.
\]

After 100 h, or \(3.6\times10^5\) s, \(\xi^2=4.80\times10^{-8}\) m² and \(\xi=2.19\times10^{-4}\) m, which is 219 µm. At 1, 4 and 25 h the simple law gives 21.9, 43.8 and 109.5 µm, in the ratio 1 : 2 : 5.

The corrections in (9) are \(r/3=0.0022\) and \(1/(\varphi r)=0.0015\). They lower \(\xi^2\) by 0.37 %, and hence \(\xi\) by about half of that. This measures the error of (1) within the model only. In a real alloy the neglected effects can be larger. If the oxide takes about twice the volume of a metal atom per B atom, as alumina in nickel does, it fills about 2 % of the zone. Impermeable spheres at that fraction lower the oxygen permeability by about 3 %, while fast transport along particle interfaces can raise it. The root of (7) gives 218.7 µm at 100 h, against 219.1 µm from the simple law. The front then moves at \(3.04\times10^{-10}\) m/s, and the depleted layer is \(D_B/v=0.33\) µm thick. Doubling the solute content reduces the depth to 154.6 µm, a factor \(1/\sqrt2\) to the digits shown.

Now lower the surface oxygen to \(N_O^s=10^{-7}\) and leave both diffusivities unchanged. Oxygen is still \(10^5\) times faster than solute, but \(\varphi r=0.667\). The products \(N_O^sD_O\) and \(\nu N_B^0D_B\) are equal at \(\varphi r=1\), which lies at \(N_O^s=\nu N_B^0/\varphi=1.5\times10^{-7}\). The ratio of the depth from (10) to that from (1) is \(\sqrt{\pi\varphi r/2}\), so the two limiting laws cross at \(\varphi r=2/\pi\approx0.64\). This example lies in the transition between them, where neither law is accurate: (10) would give 7.09 µm at 100 h. Equation (7) gives \(u=0.397\) and \(\alpha=2.11\), so the zone holds \(f=0.0211\) bound solute atoms per metal atom, against 0.01 in the original alloy. At 100 h the depth is 4.77 µm, whereas the simple law gives 6.93 µm, too large by a factor 1.45. That factor is \(\sqrt\alpha\): with so little dissolved oxygen, (4) holds closely once the true \(f\) is used.

## Numerical check

Equation (2) was also advanced in time on a fixed grid, without assuming a similarity form or a law for the front. The results are in the numerical output. In three cases the time exponent of the depth lies between 0.493 and 0.499, and \(\gamma\) agrees with (7) to within 1 %. The grid locates the front to about one cell in 60 to 80, so deviations of this size are within its resolution. The oxide fraction left by the front agrees with (6) to within 0.3 %. For \(r=0.1\), \(\varphi=1000\) this is a weak test, because the depleted layer is thinner than one cell and the excess \(\alpha-1\) is 0.008 on the grid against 0.010 from (6). The other two cases, with \(\alpha=1.43\) and 1.77, test (6) properly.

The case \(r=0.02\), \(\varphi=50\) shows the failure of (1) directly. The grid gives \(\gamma=0.0756\) and (7) gives 0.0750, while the simple law gives 0.1000, about a third too large, although oxygen diffuses fifty times faster than the solute.

## Numbers as computed

```
GRID CALCULATION AGAINST SIMILARITY SOLUTION (dimensionless)
supply r = 0.10, D_O/D_B = 1000:
  time exponent of depth, grid: 0.499
  gamma: grid 0.2196, full equation 0.2189, simple law 0.2236
  enrichment: grid 1.008, formula 1.010
supply r = 0.20, D_O/D_B = 10:
  time exponent of depth, grid: 0.494
  gamma: grid 0.2603, full equation 0.2588, simple law 0.3162
  enrichment: grid 1.428, formula 1.428
supply r = 0.02, D_O/D_B = 50:
  time exponent of depth, grid: 0.493
  gamma: grid 0.0756, full equation 0.0750, simple law 0.1000
  enrichment: grid 1.771, formula 1.772
WORKED EXAMPLE, model parameters
D_O = 1.0e-11 m^2/s, D_B = 1.0e-16 m^2/s
N_Os = 1.0e-04, N_B0 = 0.010, nu = 1.5
permeability N_Os D_O = 1.000e-15 m^2/s
solute counterpart nu N_B0 D_B = 1.500e-18 m^2/s
supply r = 6.6667e-03, D_O/D_B = 1.0e+05
product r D_O/D_B = 666.7
simple rate constant depth^2/t = 1.3333e-13 m^2/s
gamma: simple 0.057735, full 0.057628
u = 18.224, enrichment = 1.00150
storage correction r/3 = 0.00222
solute correction 1/(r D_O/D_B) = 0.00150
full/simple depth^2 ratio = 0.99629
depth at 1 h: simple 21.91, full 21.87 micrometre
depth at 4 h: simple 43.82, full 43.74 micrometre
depth at 25 h: simple 109.54, full 109.34 micrometre
depth at 100 h: simple 219.09, full 218.68 micrometre
front speed at 100 h = 3.037e-10 m/s
depletion layer D_B/v at 100 h = 0.329 micrometre
depth at 100 h, N_B0 doubled, full: 154.60 micrometre
LOW SURFACE OXYGEN, N_Os = 1.0e-07, same diffusivities
crossover N_Os = nu N_B0 D_B/D_O = 1.50e-07
product r D_O/D_B = 0.6667, u = 0.3973
enrichment = 2.112
solute bound as oxide f = 0.0211 mole fraction
depth at 100 h: simple 6.928, full 4.767 micrometre
simple/full depth ratio = 1.453
```
